# Temporal growth and the steady-state Townsend coefficient of an electron swarm: a numerical check

```python
"""
Result under test: nu_eff = alpha*W - alpha**2*D_L, up to order alpha**3.
  nu_eff : net temporal growth rate of the whole electron swarm
  alpha  : spatial growth coefficient of a steady stream, n ~ exp(alpha z)
  W, D_L : bulk drift velocity and bulk longitudinal diffusion coefficient
  Q      : one sixth of the growth rate of the third spatial cumulant
The root that stays finite as D_L -> 0 is the smaller one, alpha -> nu_eff/W.
Fluid quantities are in cm and s. The kinetic test model is dimensionless
until it is scaled to the W, D_L and nu_eff of the example.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

# ---------- kinetic model: slow/fast electrons moving forward/backward -----
SLOW_F, SLOW_B, FAST_F, FAST_B = range(4)
velocity = np.array([1.0, -1.0, 3.0, -3.0])
transition_rates = [
    (SLOW_F, SLOW_B, 1.0), (SLOW_F, FAST_F, 1.0), (SLOW_B, SLOW_F, 2.0),
    (FAST_F, FAST_B, 1.0), (FAST_F, SLOW_F, 0.5), (FAST_F, SLOW_B, 0.5),
    (FAST_B, FAST_F, 2.0), (FAST_B, SLOW_B, 1.0)]


def rate_matrix(ionization):
    """Each ionization replaces one fast electron by two slow ones."""
    m = np.zeros((4, 4))
    for start, end, rate in transition_rates:
        m[end, start] += rate
        m[start, start] -= rate
    for fast in (FAST_F, FAST_B):
        m[fast, fast] -= ionization
        m[SLOW_F, fast] += ionization
        m[SLOW_B, fast] += ionization
    return m


def bulk_coefficients(ionization):
    """nu_eff, W, D_L, Q from spatial moments of a released pulse."""
    ladder = np.diag([1.0, 2.0, 3.0], -1)
    generator = (np.kron(np.eye(4), rate_matrix(ionization))
                 + np.kron(ladder, np.diag(velocity)))
    start = np.zeros(16)
    start[SLOW_F] = 1.0
    times = (30.0, 40.0)
    cumulants = []
    for t in times:
        m0, m1, m2, m3 = (expm(generator * t) @ start).reshape(4, 4).sum(axis=1)
        a, b, c = m1 / m0, m2 / m0, m3 / m0
        cumulants.append([np.log(m0), a, b - a**2, c - 3*a*b + 2*a**3])
    slope = (np.array(cumulants[1]) - cumulants[0]) / (times[1] - times[0])
    return slope / np.array([1.0, 1.0, 2.0, 6.0])


def steady_streams(ionization):
    """All spatial exponents whose class populations are all positive."""
    values, vectors = np.linalg.eig(
        np.diag(1 / velocity) @ rate_matrix(ionization))
    found = []
    for value, vector in zip(values, vectors.T):
        if abs(value.imag) > 1e-10:
            continue
        population = np.real(vector / vector.sum())
        if np.all(population > 0):
            found.append((value.real, population))
    return sorted(found, key=lambda item: item[0])


def flux_drift(ionization):
    """Mean velocity in a spatially uniform swarm."""
    values, vectors = np.linalg.eig(rate_matrix(ionization))
    population = np.real(vectors[:, np.argmax(values.real)])
    return velocity @ population / population.sum()


# Weak ionization: the omitted remainder must be Q*alpha**3.
weak = 0.002
nu_w, W_w, D_w, Q_w = bulk_coefficients(weak)
alpha_w = steady_streams(weak)[0][0]
residual_bulk = nu_w - (alpha_w * W_w - alpha_w**2 * D_w)
residual_flux = nu_w - (alpha_w * flux_drift(weak) - alpha_w**2 * D_w)
cubic_ratio = residual_bulk / (Q_w * alpha_w**3)
assert abs(cubic_ratio - 1) < 0.1      # next order is suppressed by alpha
assert abs(residual_flux) > 20 * abs(residual_bulk)

# ---------- worked example: round values of rough CO2 size -----------------
W, D, nu = 4.0e7, 1.0e6, 7.0e7         # cm/s, cm2/s, 1/s
gap = 1.0                              # cm
pressure_torr, temperature, field_td = 1.0, 300.0, 600.0
root_term = np.sqrt(W**2 - 4 * nu * D)
alpha_minus = 2 * nu / (W + root_term)
alpha_plus = (W + root_term) / (2 * D)

# Steady finite-difference gap: unit density at cathode, zero at anode.
cells = 4000
h = gap / cells
z = np.linspace(0, gap, cells + 1)
lower, upper = D / h**2 + W / (2*h), D / h**2 - W / (2*h)
bands = np.zeros((3, cells - 1))
bands[0, 1:] = upper
bands[1] = nu - 2 * D / h**2
bands[2, :-1] = lower
source = np.zeros(cells - 1)
source[0] = -lower
density = np.concatenate(([1.0], solve_banded((1, 1), bands, source), [0.0]))
i1, i2 = int(0.2 * cells), int(0.4 * cells)
alpha_gap = np.log(density[i2] / density[i1]) / (z[i2] - z[i1])
deficit = 1 - density * np.exp(-alpha_gap * z)
j1, j2 = int(0.90 * cells), int(0.95 * cells)
alpha_layer = alpha_gap + np.log(deficit[j2] / deficit[j1]) / (z[j2] - z[j1])
assert abs(alpha_gap / alpha_minus - 1) < 1e-4
assert abs(alpha_layer / alpha_plus - 1) < 2e-3

# Leading growth rate of the absorbing gap, from a symmetrized spectrum.
points = 800
hs = gap / points
low_s, up_s = D / hs**2 + W / (2*hs), D / hs**2 - W / (2*hs)
gap_rate = eigh_tridiagonal(
    np.full(points - 1, nu - 2 * D / hs**2),
    np.full(points - 2, np.sqrt(low_s * up_s)), eigvals_only=True,
    select='i', select_range=(points - 2, points - 2))[0]
gap_rate_formula = nu - W**2 / (4*D) - np.pi**2 * D / gap**2
assert abs(gap_rate / gap_rate_formula - 1) < 2e-3
critical_nu = W**2 / (4 * D)

# Reduced diffusion: numerical polynomial roots against the limiting laws.
root_table = []
for factor in (1.0, 0.1, 0.01):
    small, large = np.sort(np.roots([D * factor, -W, nu]).real)
    root_table.append((D * factor, small, large))
D_small, small, large = root_table[-1]
assert abs(small / (nu / W + nu**2 * D_small / W**3) - 1) < 1e-6
assert abs(large * D_small / W - 1) < 1e-3

# ---------- kinetic model scaled to the example ----------------------------
def mismatch(ionization):
    n0, w0, d0, _ = bulk_coefficients(ionization)
    return n0 * d0 / w0**2 - nu * D / W**2


ionization = brentq(mismatch, 0.0, 0.3, xtol=1e-13)
nu0, W0, D0, Q0 = bulk_coefficients(ionization)
length_unit = (D / W) * (W0 / D0)      # cm
time_unit = length_unit * W0 / W       # s
assert abs(nu0 / time_unit / nu - 1) < 1e-8
streams = steady_streams(ionization)
assert len(streams) == 2
alpha_kin, alpha_kin_large = [s[0] / length_unit for s in streams]
population = streams[0][1]
W_flux = flux_drift(ionization) * length_unit / time_unit
Q = Q0 * length_unit**3 / time_unit
v_steady = velocity @ population * length_unit / time_unit
nu_steady = ionization * (population[FAST_F] + population[FAST_B]) / time_unit
assert abs(alpha_kin * v_steady / nu_steady - 1) < 1e-8
assert abs(alpha_kin / alpha_minus - 1) < 0.01
nu_from_flux = alpha_kin * W_flux - alpha_kin**2 * D
nu_from_bulk = alpha_kin * W - alpha_kin**2 * D
assert abs(nu_from_bulk - nu) < abs(nu_from_flux - nu)

# ---------- other neglected effects, from rough stated inputs --------------
gas_density = pressure_torr * const.torr / (const.k * temperature)  # 1/m3
field = field_td * 1e-21 * gas_density / 100                       # V/cm
ionization_energy = 14.0               # eV, rough
ion_drift = 2.0e5                      # cm/s, rough
cathode_current = 1.0e-9               # A/cm2, chosen
secondary_yield = 0.01                 # electrons per ion, chosen
onset_length = ionization_energy / field
thermal_energy = const.k * temperature / const.e
diffusion_energy = D * field / W
gain = np.exp(alpha_minus * gap)
ion_charge = cathode_current * (gain - 1) * gap / ion_drift         # C/cm2
space_field = ion_charge / (const.epsilon_0 / 100)                 # V/cm
feedback = secondary_yield * (gain - 1)

# ---------- output ---------------------------------------------------------
print(f"Weak test: alpha = {alpha_w:.6e} (model units)")
print(f"Weak test: residual/(Q alpha^3) = {cubic_ratio:.4f}")
print(f"Weak test: bulk residual = {residual_bulk:.3e} (model units)")
print(f"Weak test: flux residual = {residual_flux:.3e} (model units)")
print(f"Input W = {W:.3e} cm/s")
print(f"Input D_L = {D:.3e} cm2/s")
print(f"Input nu_eff = {nu:.3e} 1/s")
print(f"Gap = {gap:.2f} cm; pressure = {pressure_torr:.1f} Torr")
print(f"Gas temperature = {temperature:.0f} K; E/N = {field_td:.0f} Td")
print(f"nu_eff D_L/W^2 = {nu * D / W**2:.5f}")
print(f"Square root term = {root_term:.5e} cm/s")
print(f"alpha_minus = {alpha_minus:.5f} 1/cm")
print(f"alpha_plus = {alpha_plus:.4f} 1/cm")
print(f"nu_eff/W = {nu / W:.5f} 1/cm")
print(f"Error of nu_eff/W = {100 * (nu / W / alpha_minus - 1):.2f} %")
print(f"alpha_minus W = {alpha_minus * W:.5e} 1/s")
print(f"alpha_minus^2 D_L = {alpha_minus**2 * D:.5e} 1/s")
for d_value, a_small, a_large in root_table:
    print(f"D_L = {d_value:.1e} cm2/s: roots {a_small:.5f}, {a_large:.3f} 1/cm")
print(f"Gap solution: interior exponent = {alpha_gap:.5f} 1/cm")
print(f"Gap solution: anode-layer exponent = {alpha_layer:.4f} 1/cm")
print(f"Anode layer thickness = {1 / (alpha_plus - alpha_minus):.5f} cm")
print(f"Threshold W^2/(4 D_L) = {critical_nu:.4e} 1/s")
print(f"Gap leading rate, numerical = {gap_rate:.5e} 1/s")
print(f"Gap leading rate, formula = {gap_rate_formula:.5e} 1/s")
print(f"Kinetic slow axial speed = {length_unit / time_unit:.4e} cm/s")
print(f"Kinetic fast axial speed = {3 * length_unit / time_unit:.4e} cm/s")
print(f"Kinetic time unit = {time_unit:.4e} s")
print(f"Kinetic fast-electron ionization = {ionization / time_unit:.4e} 1/s")
print(f"Kinetic alpha, small root = {alpha_kin:.5f} 1/cm")
print(f"Kinetic alpha, large root = {alpha_kin_large:.4f} 1/cm")
print(f"Quadratic alpha error = {100 * (alpha_minus / alpha_kin - 1):.4f} %")
print(f"Third-order coefficient Q = {Q:.4e} cm3/s")
print(f"Q alpha^3/nu_eff = {100 * Q * alpha_kin**3 / nu:.4f} %")
print(f"Kinetic flux drift = {W_flux:.5e} cm/s")
print(f"Bulk minus flux drift = {100 * (W - W_flux) / W:.3f} % of W")
print(f"nu from bulk W = {nu_from_bulk:.5e} 1/s")
print(f"nu from flux W (bulk D_L) = {nu_from_flux:.5e} 1/s")
print(f"Steady-stream mean velocity = {v_steady:.5e} cm/s")
print(f"Steady-stream ionization frequency = {nu_steady:.5e} 1/s")
print(f"Electric field = {field:.2f} V/cm")
print(f"Rough ionization energy = {ionization_energy:.0f} eV")
print(f"Cathode onset length = {onset_length:.4f} cm")
print(f"Gas thermal energy = {thermal_energy:.5f} eV")
print(f"Longitudinal characteristic energy = {diffusion_energy:.3f} eV")
print(f"Upper estimate of electron gain, exp(alpha gap) = {gain:.4f}")
print(f"Chosen cathode current = {cathode_current:.1e} A/cm2")
print(f"Rough ion drift = {ion_drift:.1e} cm/s")
print(f"Space-charge field bound = {space_field:.4f} V/cm")
print(f"Space-charge field/applied field = {100 * space_field / field:.3f} %")
print(f"Chosen secondary yield = {secondary_yield:.3f} electrons per ion")
print(f"Upper estimate of secondary feedback product = {feedback:.4f}")
print("verified")
```

Output:

```
Weak test: alpha = 1.185328e-03 (model units)
Weak test: residual/(Q alpha^3) = 0.9998
Weak test: bulk residual = 2.926e-10 (model units)
Weak test: flux residual = 6.152e-07 (model units)
Input W = 4.000e+07 cm/s
Input D_L = 1.000e+06 cm2/s
Input nu_eff = 7.000e+07 1/s
Gap = 1.00 cm; pressure = 1.0 Torr
Gas temperature = 300 K; E/N = 600 Td
nu_eff D_L/W^2 = 0.04375
Square root term = 3.63318e+07 cm/s
alpha_minus = 1.83410 1/cm
alpha_plus = 38.1659 1/cm
nu_eff/W = 1.75000 1/cm
Error of nu_eff/W = -4.59 %
alpha_minus W = 7.33639e+07 1/s
alpha_minus^2 D_L = 3.36392e+06 1/s
D_L = 1.0e+06 cm2/s: roots 1.83410, 38.166 1/cm
D_L = 1.0e+05 cm2/s: roots 1.75772, 398.242 1/cm
D_L = 1.0e+04 cm2/s: roots 1.75077, 3998.249 1/cm
Gap solution: interior exponent = 1.83410 1/cm
Gap solution: anode-layer exponent = 38.1662 1/cm
Anode layer thickness = 0.02752 cm
Threshold W^2/(4 D_L) = 4.0000e+08 1/s
Gap leading rate, numerical = -3.39929e+08 1/s
Gap leading rate, formula = -3.39870e+08 1/s
Kinetic slow axial speed = 6.6396e+07 cm/s
Kinetic fast axial speed = 1.9919e+08 cm/s
Kinetic time unit = 2.3226e-10 s
Kinetic fast-electron ionization = 2.0468e+08 1/s
Kinetic alpha, small root = 1.83368 1/cm
Kinetic alpha, large root = 39.6116 1/cm
Quadratic alpha error = 0.0228 %
Third-order coefficient Q = 2.4818e+03 cm3/s
Q alpha^3/nu_eff = 0.0219 %
Kinetic flux drift = 3.92189e+07 cm/s
Bulk minus flux drift = 1.953 % of W
nu from bulk W = 6.99848e+07 1/s
nu from flux W (bulk D_L) = 6.85526e+07 1/s
Steady-stream mean velocity = 3.74090e+07 cm/s
Steady-stream ionization frequency = 6.85961e+07 1/s
Electric field = 193.13 V/cm
Rough ionization energy = 14 eV
Cathode onset length = 0.0725 cm
Gas thermal energy = 0.02585 eV
Longitudinal characteristic energy = 4.828 eV
Upper estimate of electron gain, exp(alpha gap) = 6.2595
Chosen cathode current = 1.0e-09 A/cm2
Rough ion drift = 2.0e+05 cm/s
Space-charge field bound = 0.2970 V/cm
Space-charge field/applied field = 0.154 %
Chosen secondary yield = 0.010 electrons per ion
Upper estimate of secondary feedback product = 0.0526
verified
```
